# Bond depletion and the time exponent in atomic-hydrogen reaction-diffusion

## Question

I am working through the reaction-diffusion model of negative bias temperature instability, in which stress breaks hydrogen-passivated bonds at the Si/SiO2 interface and the released hydrogen diffuses away. For atomic hydrogen and few broken bonds I get a broken-bond density \(N\propto t^{1/4}\).

The exercise says: "Include the depletion of the passivated bonds and show that the local time exponent falls from 1/4 to 1/6 when half the bonds are broken." With \(N_0\) bonds at the start, I replaced \(N_0\) by \(N_0-N\) in the breaking rate and found

\[
N=\text{const}\times\sqrt{N_0-N}\;t^{1/4}.
\]

At half depletion I put \(N_0-N=N_0/2\). That lowers the prefactor by \(\sqrt2\), but the exponent is still 1/4. Where does 1/6 come from? Is it exact? And if I measure a slope of 1/6 on a transistor, may I conclude that half the bonds are gone?

## Answer

Your equation is right, but you froze \(N_0-N\) before differentiating. The local exponent is a slope,

\[
n=\frac{d\ln N}{d\ln t},
\]

and \(N_0-N\) is still shrinking as the system passes through half depletion. Its rate of change enters the slope, even though its value enters only the prefactor.

### Assumptions and the two balances

Let \(f=N/N_0\) be the broken fraction. Each broken bond releases one neutral H atom, which diffuses along the normal \(x\) with constant coefficient \(D\). There is no mobile hydrogen at the start, all bonds have the same energy, the stress is constant, no H2 forms, and the hydrogen has not reached a far boundary. The description is mean-field: concentrations are smooth along the interface.

With breaking rate constant \(k_F\) and repassivation constant \(k_R\),

\[
\frac{dN}{dt}=k_F(N_0-N)-k_R N H(0,t).
\]

After a short initial stage the two terms on the right nearly cancel, because the net rate is limited by the slow removal of hydrogen. Setting their difference to zero and writing \(K=k_F/k_R\) gives

\[
H(0,t)=K\,\frac{N_0-N}{N}=K\,\frac{1-f}{f}. \tag{1}
\]

This needs \(dN/dt\ll k_F(N_0-N)\). Since \(dN/dt=nN/t\), the condition is

\[
\frac{n f}{k_F t\,(1-f)}\ll1. \tag{2}
\]

The second balance counts atoms. Every released atom that has not returned is somewhere in the material, so \(N=\int_0^\infty H\,dx\). Suppose the profile keeps a fixed shape and merely stretches with the diffusion length \(\sqrt{Dt}\). Then

\[
N=a\,H(0,t)\sqrt{Dt}, \tag{3}
\]

with a constant \(a\). A triangular profile ending at \(x=\sqrt{4Dt}\), for example, has \(a=1\).

### The exponent

Insert (1) into (3) and divide by \(N_0\):

\[
f=a\frac{K}{N_0}\,\frac{1-f}{f}\sqrt{Dt}
\quad\Longrightarrow\quad
\frac{f^2}{1-f}=a\frac{K}{N_0}\sqrt{Dt}. \tag{4}
\]

This is the square of your equation. Take the logarithm and differentiate with respect to \(\ln t\). The constants drop out, and the right side gives 1/2. On the left, \(d\ln f/d\ln t=n\), so \(df/d\ln t=fn\), and

\[
\frac{d}{d\ln t}\bigl[2\ln f-\ln(1-f)\bigr]
=2n+\frac{fn}{1-f}
=n\,\frac{2-f}{1-f}.
\]

The sign of the second term is positive because \(1-f\) decreases and stands in the denominator. Therefore

\[
\boxed{\,n(f)=\frac{1-f}{2(2-f)}\,} \tag{5}
\]

For \(f\to0\) this is \(1/4\). For \(f=1/2\) it is

\[
n=\frac{1/2}{2\times 3/2}=\frac16 .
\]

If the breaking term is kept at \(k_FN_0\), with everything else unchanged, (4) becomes \(f^2\propto\sqrt t\) and the slope remains 1/4 even at \(N=N_0/2\). Within this closure the fall is thus due to depletion.

The value 1/6 is not a new power law. It is the slope at one point of a curve that keeps bending. Near complete depletion, (4) gives \(1-f\propto t^{-1/2}\), and (5) gives \(n\approx(1-f)/2\), which tends to zero.

### Is 1/6 exact?

It is exact for the fixed-shape assumption (3), but not for the diffusion equation, because the profile shape depends on how the release rate varies in time.

Consider a pulse of one atom per unit area released at the surface. On an infinite line its concentration at the origin would be \(1/\sqrt{4\pi Dt}\). Here the atoms can go to one side only, which doubles it to \(1/\sqrt{\pi Dt}\). Adding the pulses released at all earlier times \(s\),

\[
H(0,t)=\int_0^t\frac{N'(s)}{\sqrt{\pi D(t-s)}}\,ds. \tag{6}
\]

For a pure power law, \(N'(s)=nN(t)\,s^{n-1}/t^n\). With \(s=ut\),

\[
H(0,t)=\frac{nN(t)}{\sqrt{\pi Dt}}\int_0^1u^{n-1}(1-u)^{-1/2}du .
\]

The integral is the beta function \(\Gamma(n)\sqrt\pi/\Gamma(n+\tfrac12)\), and \(n\Gamma(n)=\Gamma(n+1)\), so

\[
\frac{H(0,t)\sqrt{Dt}}{N}=c(n)=\frac{\Gamma(n+1)}{\Gamma(n+\frac12)}. \tag{7}
\]

At early times \(n=1/4\), \(c=0.740\) and \(a=1/c=1.352\). The limit 1/4 therefore survives in the full problem. For \(n=1/6\), however, \(c=0.685\): the "constant" drifts as the exponent falls.

To see the effect, replace \(a\) in (4) by \(1/c(n)\), with the current value of \(n\). This is a leading-order approximation for a slowly changing exponent. Differentiation now gives

\[
n\,\frac{2-f}{1-f}=\frac12-\frac{d\ln c}{dn}\,\frac{dn}{d\ln t}. \tag{8}
\]

From (7), \(d\ln c/dn=\psi(n+1)-\psi(n+\tfrac12)\), where \(\psi\) is the logarithmic derivative of \(\Gamma\). At \(n=1/6\) it equals 0.986. From (5),

\[
\frac{dn}{df}=\frac{-(2-f)+(1-f)}{2(2-f)^2}=-\frac1{2(2-f)^2},
\]

which is \(-2/9\) at \(f=1/2\). Hence

\[
\frac{dn}{d\ln t}=\frac{dn}{df}\,fn=-\frac29\times\frac1{12}=-0.0185 ,
\]

and (8) gives \(n\approx(0.5+0.986\times0.0185)/3=0.173\).

For the full answer, equate (1) and (6) and measure time in units of \(T=N_0^2/(DK^2)\), so that \(\tau=t/T\):

\[
\frac{1-f}{f}=\int_0^\tau\frac{f'(s)}{\sqrt{\pi(\tau-s)}}\,ds. \tag{9}
\]

No parameter is left, so the exponent at a given \(f\) is the same number for all values of \(D\), \(K\) and \(N_0\) within these assumptions. I solved (9) by stepping along a logarithmic time mesh, with \(f\) taken as linear between mesh points. At \(f=1/2\) the result is \(n=0.172\), about 3% above 1/6. The slope passes through 1/6 at \(f\approx0.525\). The statement in your exercise is therefore a result of the fixed-shape argument, and a good approximation to the full diffusion model.

### Numbers for a transistor

Take a p-channel transistor with 2 nm of SiO2 and a 100 nm polysilicon gate, stressed at 398 K and 8 MV/cm. I choose round model values: \(N_0=10^{12}\ \text{cm}^{-2}\), \(D=10^{-15}\ \text{cm}^2/\text{s}\), \(k_F=1\ \text{s}^{-1}\) and \(k_R=10^{-17}\ \text{cm}^3/\text{s}\). Here \(D\) is an effective value for hydrogen slowed by traps, used throughout oxide and gate. Then

\[
K=\frac{1}{10^{-17}}=10^{17}\ \text{cm}^{-3},\qquad
T=\frac{(10^{12})^2}{10^{-15}(10^{17})^2}=10^5\ \text{s}.
\]

The fast-reaction solution in an unbounded medium gives:

| \(f\) | \(n\), fixed shape | \(n\), full | \(t\) (s) |
|---|---|---|---|
| 0.10 | 0.237 | 0.238 | 6.6 |
| 0.25 | 0.214 | 0.217 | 360 |
| 0.50 | 0.167 | 0.172 | 12 000 |
| 0.75 | 0.100 | 0.106 | 214 000 |

Half depletion occurs at \(\tau=0.120\), that is, after \(1.20\times10^4\) s or 3.3 h. The diffusion length is then 35 nm, well inside the gate. In the last row it is \(\sqrt{10^{-15}\times2.14\times10^5}\) cm, or 146 nm, so that row no longer describes a 100 nm gate.

If every broken bond holds one positive charge, the threshold voltage moves in the negative direction by

\[
|\Delta V_T|=\frac{qN}{C_{ox}}
=\frac{1.602\times10^{-19}\times5\times10^{11}}{1.727\times10^{-6}}\ \text{V}
=46\ \text{mV},
\]

with \(C_{ox}\) in F/cm² for 2 nm of SiO2.

Depletion matters for extrapolation. Starting from \(f=0.10\) at 6.63 s, a fixed \(t^{1/4}\) law predicts

\[
f=0.10\left(\frac{12010}{6.63}\right)^{1/4}=0.65
\]

at the time when the model has \(f=0.50\). The predicted damage is 30% too large relative to the model.

For the stated rate constants, whose consistency with \(D\) is examined in the last section, condition (2) is well met at half depletion: the ratio is \(0.172/(1.2\times10^4)\approx1.4\times10^{-5}\). A finite-volume solution with the stated \(k_F\) and \(k_R\) again gives \(n=0.172\) there. At \(f=0.10\) it gives 0.241 instead of 0.238, so the initial reaction stage still leaves a small trace. Sealing the far side of a 100 nm layer changes the slope at half depletion by less than 0.001.

### Does a measured 1/6 prove half depletion?

No. Suppose the released atoms pair into H2 at the interface, and that H2 is the diffusing species. In equilibrium its surface concentration is proportional to \(H(0)^2\). For a fixed profile shape the atom count gives \(N\propto H(0)^2\sqrt t\), and with (1)

\[
f\propto\left(\frac{1-f}{f}\right)^2\sqrt t
\quad\Longrightarrow\quad
\frac{f^3}{(1-f)^2}\propto\sqrt t .
\]

The logarithmic derivative is

\[
n\left(3+\frac{2f}{1-f}\right)=n\,\frac{3-f}{1-f}=\frac12
\quad\Longrightarrow\quad
n=\frac{1-f}{2(3-f)} .
\]

This is 1/6 for a fresh interface and 1/10 at half depletion. A slope of 1/6 thus fits either half-depleted atomic diffusion or barely depleted molecular diffusion. To separate them within these models you need \(N_0\), or the curvature of the log-log plot: the atomic curve is bending at that point, while the molecular one is still nearly straight.

### How far a real device departs from this

The oxide thickness, gate and temperature are in the range of real p-channel devices. The field is that of an accelerated stress, and \(N_0\) is a rough size for passivated defects at this interface. The rate constants and \(D\) are model choices. Several neglected effects can be sized at \(f=1/2\).

**Spread of bond energies.** The interface is disordered, so the bonds do not share one energy. Let the broken probability of a bond be \(1/[1+(H/K)e^{u/k_BT}]\), where \(H=H(0,t)\), \(k_B\) is Boltzmann's constant, \(T\) in this expression is the temperature, and \(u\) has a Gaussian spread of 0.10 eV, a chosen value. Averaging numerically at 398 K, where \(k_BT=0.034\) eV, and using (3), the slope drops from 0.167 to 0.095. The broken fraction responds more weakly to \(H(0)\) when the bonds do not all switch together. This shift of 0.072 is nearly as large as the whole fall from 1/4 to 1/6, which is 0.083. The spread also lowers the slope earlier: it is already about 0.17 at \(f=0.10\), so with this spread a slope near 1/6 appears long before half depletion.

**Hole trapping.** Real devices also trap holes in the oxide. If this adds a constant 10 mV to the 46 mV shift, the logarithmic slope of the sum is \(0.172\times46.4/56.4=0.142\).

**Loss of channel holes.** At fixed oxide field, \(\varepsilon E/q=1.72\times10^{13}\ \text{cm}^{-2}\) estimates the initial hole density, neglecting the substrate depletion charge. If \(k_F\) is proportional to the hole density and each broken bond removes one hole, the fixed-shape slope becomes 0.165 instead of 0.167.

**Discrete bonds.** At half depletion the broken bonds are \(1/\sqrt{5\times10^{11}}\) cm, or 14 nm, apart, against a diffusion length of 35 nm. The hydrogen clouds of neighbouring bonds then overlap. That is necessary for treating the hydrogen as uniform along the interface, but not sufficient: diffusion must also supply each bond fast enough, which fails for this \(D\) in the oxide, as the capture limit below shows. At \(f=0.10\) the spacing is 32 nm and the diffusion length only 0.8 nm. Each atom is still close to its own bond, so the early slope near 1/4 is a property of the mean-field equations that this example cannot justify microscopically.

**Capture and pairing.** This is the most serious weakness. A bond that captures hydrogen within a radius \(R=0.3\) nm, from one side of the interface, cannot do so faster than diffusion supplies it:

\[
k_R\lesssim2\pi RD=1.9\times10^{-22}\ \text{cm}^3/\text{s}.
\]

The chosen \(k_R\) is about 50 000 times larger, so the example is not physically consistent with slow diffusion in the oxide. Lowering \(k_F\) and \(k_R\) together by this factor would keep \(K\), but with \(k_F\approx1.9\times10^{-5}\ \text{s}^{-1}\) only about 19% of the bonds would be broken at \(1.2\times10^4\) s, and the ratio in (2) would be about 0.9 there. In an unbounded medium half depletion would come at about \(5.5\times10^4\) s, with the ratio still 0.4 and a slope near 0.42. The two reaction terms would then no longer nearly cancel, and (5) would not apply at half depletion. Keeping the chosen \(k_R\) instead requires \(D\approx5\times10^{-11}\ \text{cm}^2/\text{s}\) in the oxide, with slow diffusion in the gate only.

Such a fast oxide fills uniformly with hydrogen. If the concentration is continuous at the gate, (3) becomes \(N=H(0)[t_{ox}+a\sqrt{Dt}]\), where \(t_{ox}\) is the oxide thickness, and (4) becomes

\[
\frac{f^2}{1-f}=\frac{Kt_{ox}}{N_0}+X,\qquad
X=a\frac{K}{N_0}\sqrt{Dt},\qquad
\frac{Kt_{ox}}{N_0}=0.02 .
\]

At \(f=1/2\) the left side is 0.50, so \(X=0.48\). Only \(X\) grows with time, hence \(3n=\tfrac12\times0.48/0.50\) and \(n=0.16\) for a fixed profile shape. Early on, filling the oxide alone takes \(f\) to about 0.13, the root of \(f^2=0.02(1-f)\), and the slope is then small. As the gate takes up hydrogen, the slope rises to only about 0.18 near \(f=1/3\) before it falls again. With such an oxide no \(t^{1/4}\) stage appears, and the fall from 1/4 to 1/6 would not be seen.

Fast atoms also meet one another. Two atoms approach with relative diffusion coefficient \(2D\), so the number of encounters per atom is roughly \(8\pi RDHt\). With \(H=K\) and the time to half depletion, this is 0.9 for the slow gate value of \(D\). For the fast oxide, where about 4% of the released hydrogen resides, it is about 2000 on this estimate, and about 4000 when the higher concentration at earlier times is included. The atomic model with these parameters therefore requires that nearly all encounters fail to form H2. If pairing is easy and reaches equilibrium, the molecular formula applies, and half depletion gives a slope near 1/10.

Numerical values quoted here were computed with a short program.
